# Large Energy Losses and the Exact Mean Ion Path at m=1/2

## Definitions and conventions

An ion of mass $M_1$ and energy $E$ moves through a random medium with $N$ atoms of mass $M_2$ per unit volume, all at rest. Collisions are elastic, independent and binary. A head-on collision transfers the largest energy, $\gamma E$, with

$$\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}\le 1 .$$

The power-law cross-section for losing an energy between $T$ and $T+dT$ is

$$d\sigma=C\,E^{-m}\,T^{-1-m}\,dT,\qquad 0<T\le\gamma E,\qquad 0<m<1 .$$

The path $R$ is the length of the track, bends included, until the energy reaches zero. It varies from ion to ion; $\langle R\rangle$ is its mean, written $\bar R(E)$ as a function of starting energy. The medium fills all space, and there is no electronic stopping until it is added below.

Continuous slowing down replaces the random losses by a smooth loss at the mean rate. The claim is that for $m=1/2$ this gives $\langle R\rangle$ exactly within the model, for any mass ratio. It does not give the distribution of $R$, nor the depth reached.

## First contribution: the mean rate of loss

The mean loss per unit path is $NS$, where

$$S(E)=\int T\,d\sigma=CE^{-m}\int_0^{\gamma E}T^{-m}dT=\frac{C\gamma^{1-m}}{1-m}E^{1-2m}.$$

The integral converges at small $T$ because $m<1$, although the number of very soft collisions diverges. At $m=1/2$ the energy drops out:

$$S=2C\sqrt{\gamma}.$$

The reason is visible in the fractional loss $u=T/E$. For $m=1/2$,

$$N\,d\sigma=\frac{NC}{E}\,u^{-3/2}du .$$

As the ion slows, a given fractional loss becomes more frequent as $1/E$, while the energy it removes shrinks as $E$. The product is constant. Continuous slowing down therefore predicts the path $E_0/(NS)$ for initial energy $E_0$.

The individual losses are not small. The share of $S$ due to losses below $T_1$ is

$$\frac{\int_0^{T_1}T^{-1/2}dT}{\int_0^{\gamma E}T^{-1/2}dT}=\sqrt{\frac{T_1}{\gamma E}} .$$

Setting this to one half gives $T_1=\gamma E/4$. At equal masses, where $\gamma=1$, half of the energy is on average lost in events that each take more than a quarter of what the ion has.

## Second contribution: the finite size of each loss

Let the ion advance by a short length $\delta x$. It has used $\delta x$ of path, and with probability $N\delta x\,d\sigma$ it has dropped to $E-T$. To first order in $\delta x$,

$$\bar R(E)=\delta x+\bar R(E)-N\delta x\int d\sigma\,[\bar R(E)-\bar R(E-T)],$$

so that

$$N\int d\sigma\,[\bar R(E)-\bar R(E-T)]=1 .$$

Continuous slowing down replaces the bracket by $T\,\bar R'(E)$, which gives $NS\bar R'=1$. The error of the replacement comes from the curvature of $\bar R$ between $E-T$ and $E$. When $S$ is constant, the continuous solution $\bar R=E/(NS)$ is a straight line. Its bracket equals $T/(NS)$ for a loss of any size, and the full equation is satisfied:

$$N\int d\sigma\,\frac{T}{NS}=1 .$$

A loss of half the energy removes half of the mean path still to come, just as many small losses with the same sum would. The finite size of the losses contributes nothing to the mean.

### An energy account that needs no trial solution

Let $P(x)$ be the probability that the ion is still moving after path $x$. A moving ion loses $NS$ per unit path on average, whatever its energy, and a stopped ion loses nothing:

$$\frac{d\langle E(x)\rangle}{dx}=-NS\,P(x).$$

The integral of $P$ from $0$ to $x$ is the mean path covered by then, $\langle\min(x,R)\rangle$. Hence

$$E_0-\langle E(x)\rangle=NS\,\langle\min(x,R)\rangle .$$

The left side never exceeds $E_0$, because $T\le E$ keeps the energy from going negative. So $\langle\min(x,R)\rangle\le E_0/(NS)$ for every $x$, and letting $x$ grow shows that $\langle R\rangle$ is finite. Every ion then stops, apart from a set of probability zero, and $P(x)\to0$. Since $\langle E(x)\rangle\le E_0P(x)$, the mean energy also vanishes, leaving

$$\langle R\rangle=\frac{E_0}{NS}.$$

Two facts were used: $S$ does not depend on energy, and no loss exceeds the energy available. The mass ratio enters through the value of $S$ alone.

A collision-by-collision simulation tested this with 40,000 ions at each of three mass ratios. Losses below $\gamma E/1000$ were omitted. This lowers $S$ but leaves it constant, and the paths are compared with $E_0/(NS)$ for the lowered $S$. The ratios were $1.0016\pm0.0012$, $1.0033\pm0.0023$ and $0.9961\pm0.0012$ for $M_2/M_1=0.1$, 1 and 10, with one standard error quoted. The last lies about three standard errors low. The first and last cases share $\gamma=0.3306$, hence the same law for the path, and their average, 0.9989, is less than two of its own standard errors from unity.

### A stopping threshold

Suppose the ion is counted as stopped once its energy first falls below $E_c$. The energy account then ends at the mean final energy:

$$\langle R_c\rangle=\frac{E_0-\langle E_{\rm final}\rangle}{NS}>\frac{E_0-E_c}{NS}.$$

The inequality arises because ions jump past the threshold. For $E_c=0.1E_0$ and equal masses, the simulated mean final energy was $0.072E_0$ and the mean path 0.932 of $E_0/(NS)$, whereas continuous slowing down to the threshold gives 0.900. By the equation above, the first two numbers should add to one; the small excess is sampling error, less than two standard errors, and the energy account puts the path at about 0.928. The exact result is tied to the end point $E=0$, which no loss can overshoot.

## Curvature at other exponents

For general $m$, try $\bar R=AE^{2m}$ and put $T=uE$. The powers of $E$ in the balance are $-m$ and $-1-m$ from the cross-section, $+1$ from $dT$ and $+2m$ from $\bar R$. They sum to zero, so

$$\bar R=\frac{E^{2m}}{NC\,\Phi},\qquad \Phi=\int_0^\gamma u^{-1-m}\,[1-(1-u)^{2m}]\,du .$$

This is the true mean, because $E^{2m}$ falls at the constant mean rate $NC\Phi$, and the account above can be repeated with $E^{2m}$ in place of $E$.

Continuous slowing down gives

$$R_{\rm csd}=\int_0^E\frac{dE'}{NS(E')}=\frac{(1-m)E^{2m}}{2m\,NC\gamma^{1-m}} ,$$

which is the same expression with the bracket in $\Phi$ replaced by its tangent $2mu$. The second derivative of the bracket is $2m(1-2m)(1-u)^{2m-2}$. For $m<1/2$ it is positive, the bracket lies above its tangent, $\Phi$ is larger, and the true mean is shorter. For $m>1/2$ the signs reverse. Among these power laws, therefore, only $m=1/2$ makes continuous slowing down exact.

| $m$ | true/continuous, $\gamma=1$ | $\gamma=0.3306$ |
|---|---|---|
| 1/3 | 0.9035 | 0.9762 |
| 1/2 | 1.0000 | 1.0000 |
| 2/3 | 1.0527 | 1.0146 |

A numerical solution of the balance equation on an energy grid reproduced the entries for $m=1/3$ and $2/3$ within 0.3%. At the smaller $\gamma$ the losses are more limited, and the curvature matters less.

## Third contribution: fluctuations

Large losses leave the mean alone but widen the distribution. Let $Q(E)=\langle R^2\rangle$. A step $\delta x$ adds $2\delta x$ times the remaining path to the square, so the balance becomes

$$N\int d\sigma\,[Q(E)-Q(E-T)]=2\bar R(E).$$

At $m=1/2$ the energy scales out when path is measured in units of $E/(NC)$, so $Q=qE^2$. This moment is finite: the chance of exceeding twice the mean path is at most one half, an ion that does so has no more energy than at the start, and the chance of surviving $n$ such lengths is at most $2^{-n}$.

The bracket is $q(2ET-T^2)$, and

$$\int T^2d\sigma=CE^{-1/2}\,\frac{2}{3}(\gamma E)^{3/2}=\frac{\gamma}{3}SE .$$

The balance is then

$$NqSE\left(2-\frac{\gamma}{3}\right)=\frac{2E}{NS}
\quad\Rightarrow\quad
q=\frac{6}{(6-\gamma)(NS)^2}.$$

Subtracting the squared mean gives

$$\frac{\langle R^2\rangle-\langle R\rangle^2}{\langle R\rangle^2}=\frac{6}{6-\gamma}-1=\frac{\gamma}{6-\gamma}.$$

The relative standard deviation is 0.447 at equal masses and 0.241 at $\gamma=0.3306$. It vanishes as $\gamma\to0$, where continuous slowing down describes each ion and not just the mean. At equal masses, on average nearly a fifth of $E_0$ is still unspent at $x=E_0/(NS)$ in the simulation. Some ions have stopped early and others run on, and the two groups balance in the mean path.

## Fourth contribution: deflection

Depth requires the deflection angle $\phi$. With $\mu=M_2/M_1$, momentum conservation gives the squared recoil momentum $2M_2T$ as

$$2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\cos\phi ,$$

and dividing by $2M_1E$ yields

$$\cos\phi=\frac{2-(1+\mu)u}{2\sqrt{1-u}} .$$

Let $\bar z(E)$ be the mean displacement along the initial direction. After a collision, averaging over azimuth leaves the fraction $\cos\phi$ of the later displacement:

$$N\int d\sigma\,[\bar z(E)-\cos\phi\;\bar z(E-T)]=1 .$$

At $m=1/2$ the scaling form $\bar z\propto E$ gives

$$\bar z=\frac{E}{NCD},\qquad D=\int_0^\gamma u^{-3/2}\,[1-(1-u)\cos\phi]\,du,\qquad \frac{\bar z}{\bar R}=\frac{2\sqrt\gamma}{D}.$$

For equal masses $\cos\phi=\sqrt{1-u}$. Integration by parts, with a boundary term $-2$ from $u=1$ and none from $u=0$, gives

$$D=-2+3\int_0^1u^{-1/2}(1-u)^{1/2}du=\frac{3\pi}{2}-2 ,$$

since $u=\sin^2\alpha$ turns the integral into $\int_0^{\pi/2}2\cos^2\alpha\,d\alpha=\pi/2$. Hence $\bar z/\bar R=0.737$. For $\mu=0.1$ and $\mu=10$ the ratio is 0.968 and 0.176, although $\gamma$ is the same. Exactness of the mean path says nothing about how straight it is.

## Weighing the contributions: Nd ions in Nd metal

Take 200 keV Nd ions in Nd metal. Equal masses permit the largest losses. The screening length is

$$a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}}=0.00846\ \text{nm},$$

with $a_0$ the Bohr radius and $Z_1=Z_2=60$. The reduced energy, with $e^2$ including the factor $1/4\pi\varepsilon_0$, is

$$\epsilon=\frac{aM_2E}{(M_1+M_2)Z_1Z_2e^2}=0.1632 .$$

In the variable $t=\epsilon^2T/(\gamma E)$ the $m=1/2$ law is $d\sigma=\pi a^2\lambda\,dt/(2t^{3/2})$, with the usual coefficient $\lambda=0.327$. Since $T=\gamma Et/\epsilon^2$ and $t$ runs up to $\epsilon^2$,

$$S=\frac{\gamma E}{\epsilon^2}\,\frac{\pi a^2\lambda}{2}\int_0^{\epsilon^2}t^{-1/2}dt=\frac{\pi a^2\lambda\gamma E}{\epsilon}=90.1\ \text{eV nm}^2 .$$

A rough density of 7.0 g/cm³ gives $N=29.23$ nm⁻³, so $NS=2.634$ keV/nm and

$$\langle R\rangle=\frac{200\ \text{keV}}{2.634\ \text{keV/nm}}=75.9\ \text{nm}=759\ \text{Å}.$$

The rough density does not support the third figure, which is kept only for comparing stopping laws below. The standard deviation is $75.9/\sqrt5=34$ nm, and the mean depth is $0.737\times75.9=56$ nm.

The model omits two large effects. Electronic stopping, taken from the Lindhard-Scharff formula, is proportional to speed and starts at 0.21 of the $m=1/2$ nuclear value. Nuclear stopping is not constant either. An analytic approximation to Thomas-Fermi scattering, called Thomas-Fermi below, gives in reduced units 0.400 at 200 keV, 0.239 at 20 keV and 0.115 at 2 keV, against the fixed 0.327. Solving the full balance equation, with the term $NS_e\bar R'$ added for electronic stopping $S_e$, gives these mean paths:

| Stopping | full, nm | continuous, nm |
|---|---|---|
| $m=1/2$ | 75.9 | 75.9 |
| $m=1/2$ + electronic | 66.0 | 66.7 |
| Thomas-Fermi | 74.6 | 79.6 |
| Thomas-Fermi + electronic | 66.4 | 71.0 |

Electronic stopping shortens the $m=1/2$ path by 13% but costs continuous slowing down only 1% of accuracy. The Thomas-Fermi law does the reverse. Its full path is within 2% of the $m=1/2$ value, but this closeness is a cancellation: the changed stopping power lengthens the continuous estimate by 3.7 nm, and the finite size of the losses then removes 5.0 nm. With both effects present, the true mean is 6.5% below the continuous estimate.

The self-implant is chosen here for its mass ratio. A real implant breaks the assumption of constant stopping. With the stopping laws used here, the mean path moves from 75.9 to about 66 nm; another interatomic potential would give a different shift, and the difference can be as large as the shift itself: the universal (ZBL) nuclear stopping with the same electronic stopping raises the continuous estimate from 71 to about 80 nm. A measured profile records depth, for which deflection is the larger correction: 26% below the path in the $m=1/2$ model. The depth balance with Thomas-Fermi and electronic stopping gives about 30% below the path, a mean depth near 46 nm instead of 56 nm. The surface matters little at normal incidence: 0.3% of the simulated equal-mass ions recrossed the entry plane for $m=1/2$, and about 1% do so for $m=1/3$, the low-energy form of Thomas-Fermi scattering. Channelling in crystal grains, sputtering and surface oxide are not included, and the Thomas-Fermi and Lindhard-Scharff values are themselves model results. The table compares stopping laws; it does not predict the path in real Nd to within a few nanometres. The numerical output follows these notes.

## Computed results

```
SIMULATION, m=1/2; path in units of the CSDA path with same cutoff
M2/M1=0.1: gamma=0.3306, mean path=1.0016 +- 0.0012 (1 s.e.)
  relative s.d.: simulated 0.245, formula with cutoff 0.246, without 0.241
  energy share lost in events T>gamma E/4: 0.516
  mean energy/E0 left at the CSDA path: 0.099
  threshold 0.1 E0: mean final energy/E0=0.0938, path=0.9077
  mean depth/mean path (no cutoff): 0.968
M2/M1=1: gamma=1.0000, mean path=1.0033 +- 0.0023 (1 s.e.)
  relative s.d.: simulated 0.456, formula with cutoff 0.456, without 0.447
  energy share lost in events T>gamma E/4: 0.515
  mean energy/E0 left at the CSDA path: 0.186
  threshold 0.1 E0: mean final energy/E0=0.0719, path=0.9316
  mean depth/mean path (no cutoff): 0.737
M2/M1=10: gamma=0.3306, mean path=0.9961 +- 0.0012 (1 s.e.)
  relative s.d.: simulated 0.245, formula with cutoff 0.246, without 0.241
  energy share lost in events T>gamma E/4: 0.517
  mean energy/E0 left at the CSDA path: 0.096
  threshold 0.1 E0: mean final energy/E0=0.0938, path=0.9023
  mean depth/mean path (no cutoff): 0.176
TRUE MEAN PATH / CSDA PATH for power laws (dimensionless)
m=1/3: gamma=1: 0.9035, gamma=0.3306: 0.9762
m=1/2: gamma=1: 1.0000, gamma=0.3306: 1.0000
m=2/3: gamma=1: 1.0527, gamma=0.3306: 1.0146
EXAMPLE: Nd ions in Nd metal
Z=60, mass=144.24 u, rough density=7.0 g/cm3
energy=200 keV, power-law coefficient=0.327
atomic density=29.23 nm^-3, screening length=0.00846 nm
reduced energy=0.1632
S nuclear, m=1/2: 90.13 eV nm2
N S: 2.634 keV/nm
mean path, m=1/2: 75.93 nm = 759.3 angstrom
s.d. of path, m=1/2: 33.96 nm
mean depth, m=1/2: 55.99 nm
NEGLECTED EFFECTS
ion speed/Bohr speed at start: 0.236
electronic/nuclear (m=1/2) stopping at start: 0.211
TF reduced nuclear stopping at 200 keV: 0.400
TF reduced nuclear stopping at 20 keV: 0.239
TF reduced nuclear stopping at 2 keV: 0.115
m=1/2 + electronic: mean path=66.0 nm, CSDA=66.7 nm, ratio=0.989
TF nuclear only: mean path=74.6 nm, CSDA=79.6 nm, ratio=0.937
TF + electronic: mean path=66.4 nm, CSDA=71.0 nm, ratio=0.935
simulated share of ions recrossing the surface plane, equal masses: 0.003
```
